# Source cooling and excess drain heating in a ballistic transistor, part 2

Electrons cross a channel elastically and independently from a source S to a drain D. We ask how the electrical power $IV$ is shared as heat between these contacts, and whether the source becomes colder.

The contacts have Fermi levels $\mu_S$, $\mu_D$ and temperatures $T_S$, $T_D$ (both $T$ when equal), with $V=\mu_S-\mu_D>0$; $k$ in $kT$ is Boltzmann's constant. The current $I$ counts electrons from source to drain. Heats $Q_S$, $Q_D$ are rates, positive when electrons deliver heat to the contact. The algebra uses atomic units ($\hbar=1$, elementary charge 1); device numbers use eV, nm, K, nA and nW, and 1 nA at 1 eV per electron carries 1 nW.

With transmission probability $\mathcal T(E)$ and contact occupations $f_j(E)=1/(e^{(E-\mu_j)/kT}+1)$,

$$I=\frac1\pi\int \mathcal T(E)\,F(E)\,dE,\qquad F(E)=f_S(E)-f_D(E).$$

For crossing at one energy $E_0$, the one-energy law is

$$Q_S=-(E_0-\mu_S)I,\qquad Q_D=(E_0-\mu_D)I,\qquad Q_S+Q_D=IV .$$

For a spread of energies, $E_0$ is replaced by the current-weighted mean

$$\bar E=\frac{\int E\,\mathcal T F\,dE}{\int \mathcal T F\,dE}.$$

The level height is $\Delta=E_0-\mu_S>0$. With $\Delta$, $V$ and $T_D$ fixed, cooling the source stops the current at the stall point, which is also the Carnot limit:

$$\frac{T_S}{T_D}=\frac{\Delta}{\Delta+V}.$$

A level of constant width $\Gamma$ and peak transmission $\mathcal T_p$ has a Lorentzian $\mathcal T(E)$ of area $\pi\Gamma\mathcal T_p/2$. The first half's constant-width formula, to leading order in $\Gamma$, is

$$\bar E-E_0=\frac{\Gamma}{2\pi F(E_0)}\,\mathrm{P}\!\!\int\frac{F(E)}{E-E_0}\,dE .$$

The chain test in the closing output joins two chains of sites, serving as contacts, through one level. Energies are in units of the hopping between neighbouring sites, and "coupling" is the hopping between the level and each chain. "Dynamics" means Schrödinger evolution, with heat found from the changes of energy and electron number in each chain; "integral" means the transmission formulas. The temperature changes, mean-energy shifts and stall ratio are for the level at 0.3.

## A transistor that passes many energies

In a field-effect transistor the gate usually raises or lowers a smooth barrier, and electrons pass at all energies above its top. The one-energy result then holds with $\bar E$, which can be estimated for a single mode.

Let the barrier top be at $U$, with $\mathcal T=0$ below it and $\mathcal T=1$ above it. Let $V$ be large enough that electrons returning from the drain can be neglected. With $y=(E-\mu_S)/kT$ and $b=(U-\mu_S)/kT$,

$$\frac{\bar E-\mu_S}{kT}=\frac{\int_b^\infty y\,(e^y+1)^{-1}dy}{\int_b^\infty (e^y+1)^{-1}dy}.$$

If the top is far above $\mu_S$, the Fermi factor is close to $e^{-y}$. The integrals are $(b+1)e^{-b}$ and $e^{-b}$, so

$$\bar E-\mu_S\simeq U-\mu_S+kT .$$

The source is cooled, and the spread of energies adds $kT$ to the heat per electron. If the top is far below $\mu_S$, the occupation is nearly 1 between $U$ and $\mu_S$. The mean then lies halfway between them,

$$\bar E-\mu_S\simeq-\frac{\mu_S-U}{2},$$

and the source is heated. In this model the gate can therefore change the sign of the source heat: a weakly conducting transistor cools its source, while one turned on strongly heats it. For a single mode the sign changes when the top lies about $1.5\,kT$ below $\mu_S$. In a wide planar channel the transverse motion adds energy and, for a parabolic band, the change comes near $2.3\,kT$, so a transistor turned on only moderately can still cool its source.

## A double-barrier device

A resonance between two barriers comes closer to a one-energy channel. Consider a nanowire with two 3 nm barriers around a 6 nm well and a square cross-section 10 nm on a side. The electron mass is 0.042 of the free mass in the well and contacts and 0.075 in the barriers. The barriers are 0.50 eV high. These are rough typical values for InGaAs wells with InAlAs barriers.

The temperature is 300 K, so $kT=0.0259$ eV, and the bias is 0.10 V. The source Fermi level lies 0.10 eV above the bottom of the occupied transverse mode. The bias is assumed to fall linearly over the 12 nm structure. The transverse energy is taken to be the same in the barriers as in the well, although the larger barrier mass would lower it there by about 0.08 eV. With the level retuned to the same height, that would raise the current found below by about 70% and leave the heat per electron nearly unchanged. The gate is idealized as moving only the floor of the well, which is set so that the transmission peak lies at $\Delta=0.05$ eV. A real gate would also shift the barriers beside it.

Solving the one-dimensional Schrödinger equation through this potential gives a peak transmission of 0.855 and a full width at half maximum of 0.0023 eV, about one eleventh of $kT$. At the peak, the source occupation is 0.1263 and the drain occupation is 0.0030.

The current can be checked by hand. A Lorentzian has area $\pi\Gamma\mathcal T_p/2$, and the occupations hardly vary across the peak. With $2e^2/h=7.75\times10^{-5}$ A/V,

$$I\approx(7.75\times10^{-5})\,\frac{\pi}{2}\,(0.0023)(0.855)(0.1263-0.0030)\ \text{A}
\approx 29.5\ \text{nA}.$$

The integral over the calculated transmission gives 29.3 nA. The electrical power is

$$29.3\ \text{nA}\times0.10\ \text{V}=2.93\ \text{nW}.$$

The one-energy law gives

$$Q_S=-0.05\times29.3=-1.46\ \text{nW},$$

$$Q_D=(0.05+0.10)\times29.3=4.39\ \text{nW}.$$

Using all energies, the results are $-1.458$ nW and $4.387$ nW. The mean heat taken from the source is 0.0498 eV per electron, within 0.5% of the level height. The constant-width formula of the first half should not be applied to this small difference, because the barrier transparency changes with energy.

## Does the source become colder?

Heat extraction by electrons is one term in the heat balance of the source. The lattice of the channel conducts heat back from the drain, and each contact exchanges heat with its surroundings.

Let $K$ be the lattice thermal conductance between the contacts. Let each contact be joined to a heat sink at temperature $T_0$ by the same conductance $G$. Write $\theta_S=T_S-T_0$ and $\theta_D=T_D-T_0$, and neglect the small effect of these changes on $Q_S$ and $Q_D$. In the steady state, the heat entering each contact equals the heat leaving for its sink:

$$Q_S+K(\theta_D-\theta_S)=G\theta_S,$$

$$Q_D-K(\theta_D-\theta_S)=G\theta_D .$$

Subtracting the first equation from the second gives

$$(G+2K)(\theta_D-\theta_S)=Q_D-Q_S .$$

Insert this difference into the source equation:

$$G\theta_S=Q_S+\frac{K(Q_D-Q_S)}{G+2K}
=\frac{GQ_S+K(Q_S+Q_D)}{G+2K}.$$

Since $Q_S+Q_D=IV$,

$$\theta_S=\frac{GQ_S+K\,IV}{G(G+2K)}.$$

The source falls below the sink temperature if

$$\frac GK>\frac{IV}{|Q_S|}=\frac V\Delta ,$$

where the last form uses the one-energy law. For the device the limiting ratio is $0.10/0.05=2$, or 2.01 with the full spectrum. A larger bias at fixed $\Delta$ makes the condition harder to meet, because more of the supplied power returns through the lattice as heat.

A rough lattice conductivity of 5 W/(m K) gives

$$K=\frac{5\times(10\times10)}{12}\ \text{nW/K}=41.7\ \text{nW/K}.$$

This applies Fourier's law over 12 nm. Where phonons travel farther than that between collisions, it overestimates the conductance of the wire. Heat paths through the material around the wire are left out.

For $G=10K$, the source is 0.0023 K colder than its sink. For $G=K$, it is 0.012 K hotter, although the electrons extract the same heat.

There is a best value of $G$ in this symmetric arrangement. Put $g=G/K$ and $\rho=IV/|Q_S|$. The temperature drop is

$$-\theta_S=\frac{|Q_S|}{K}\,\frac{g-\rho}{g(g+2)} .$$

The derivative of the last fraction vanishes when $g(g+2)=(g-\rho)(2g+2)$, that is, when $g^2-2\rho g-2\rho=0$. The positive root is

$$g=\rho+\sqrt{\rho^2+2\rho}.$$

For $\rho=2$ this is $g=4.83$, and the fraction is 0.086. With $|Q_S|/K=0.035$ K, the largest drop is about 0.003 K. A weaker link lets the returning drain heat accumulate, while a stronger one ties the source to its sink.

If instead the drain is held at $T_0$ and the source has no other heat path, the source falls by $|Q_S|/K=0.035$ K. The one-energy stall formula, which has no lattice conduction, would allow a source at $300\times0.05/0.15=100$ K. The lattice, rather than the Carnot limit, sets the temperature drop here.

## Where inside the contacts the heat appears

The result assigns heat to a whole contact, including its junction with the metal wire. Within the contact, the heat has a spatial distribution.

Electrons moving through doped semiconductor carry a mean energy somewhat above the Fermi level. Take a bulk contact whose Fermi level lies 0.28 eV above the band bottom, the sum of the 0.10 eV used above and the 0.18 eV of transverse energy in the wire. With an energy-independent scattering time, this excess is 0.0116 eV per electron. If the corresponding excess in the metal is neglected, 0.0116 eV of the source cooling occurs at the metal junction. The remaining $0.0498-0.0116=0.038$ eV is taken up nearer the channel. At the drain, the same 0.0116 eV is released at the metal junction.

The drain heat is also spread out. With the mass at the band bottom, an electron entering with 0.25 eV of kinetic energy would travel about 290 nm in a rough scattering time of 0.2 ps. The mass rises with energy, so the distance is shorter, roughly 200 nm, but still far longer than the 12 nm structure. This is the flight in one scattering time, not the length over which the heat is given up. An optical phonon takes only about 0.034 eV, so the 0.15 eV needs several emissions unless collisions with the contact electrons share it out sooner, and at this doping impurities may turn the electron in less than 0.2 ps. The figure gives only the order of the length a drain contact needs for electrons to reach thermal equilibrium inside it.

## The model beside a real device

Double-barrier resonant devices can be made from these semiconductor families, with layers a few nanometres thick. The bias of 0.10 V is low compared with the supply of a logic transistor, which is several tenths of a volt. In a real device the electrons are not independent and the lattice is not rigid. If screening by the gate and contacts is neglected, a second electron in the well would raise the level by about 0.04 eV, more than $kT$. In the independent-electron model the chance that the other spin state is filled lies below the source occupation, 0.13, so this repulsion should lower the current by roughly ten percent at most. The lattice also relaxes around an electron in the well, with an energy of about 0.0036 eV. If the electron arrives suddenly, the lattice starts that far above its new minimum; a sudden departure leaves a similar amount. In the device the two amounts do not simply add, because an electron entering from the thermal tail of the source absorbs a lattice quantum more often than it emits one. A rate estimate with one optical mode of about 0.034 eV, kept at 300 K, leaves about 0.0015 eV per electron in the lattice and lowers the heat taken from the source by about 0.002 eV, or 4%.

Elastic crossing also sets a demand on the well. A resonance 0.0023 eV wide holds an electron for about 0.29 ps, longer than the rough scattering time of 0.2 ps used for the contacts. The device figures therefore assume a well that scatters electrons less than the doped contacts do. Stronger scattering would lower and broaden the resonance, and the heat per electron would follow the level height less closely.

Other changes can be sized with the level held at $\Delta=0.05$ eV:

- The mass rises with energy in a narrow-gap semiconductor. Raising it by a factor of 1.36 in the well and contacts, and retuning the gate, lowers the current to 23.0 nA and the source cooling to 1.16 nW. The heat per electron remains near 0.05 eV.
- At 358 K, with the potential and Fermi levels unchanged, the current is 37.5 nA and the cooling is 1.90 nW.
- A rough contact resistivity of $10^{-8}$ ohm cm², taken over the wire cross-section, produces 0.009 nW of Joule heat, or 0.6% of the source cooling.
- With the mass at the band bottom, the next transverse mode would lie 0.27 eV higher. The rise of the mass with energy reduces this to roughly 0.16 eV, still about six times $kT$, so that mode carries little current.
- The kinetic energy along the wire at the drain is one third of the 0.75 eV gap. Adding the transverse energy of about 0.18 eV still leaves it below the gap, so an electron at the resonance cannot create an electron–hole pair.

With the level held in place, the changes of mass and temperature thus alter the current more than the heat per electron, which is set mainly by the level height. Without retuning, a change of material also moves the level, and the heat per electron moves with it. The temperature change of the source is less certain than the current or the heat per electron, since it depends on the rough lattice conductance and on how the contacts are joined to their surroundings. The numerical output follows.

## Calculated quantities

```
CHAIN TEST (hopping = hbar = 1, one spin)
kT 0.2, bias 0.5, coupling 0.12
sites per chain 500, times 200 to 450
level at 0.3 from source Fermi level:
 electrons moved: dynamics 0.5760, integral 0.5760
 source heat: dynamics -0.1466, integral -0.1466
 drain heat: dynamics 0.4346, integral 0.4346
 electrical work: 0.2880
level at -0.25 from source Fermi level:
 electrons moved: dynamics 1.8782, integral 1.8782
 source heat: dynamics 0.4696, integral 0.4696
 drain heat: dynamics 0.4696, integral 0.4696
 electrical work: 0.9391
change of kT: source -0.00271, drain 0.00709
mean-energy shift, coupling 0.06: -0.01199
mean-energy shift, coupling 0.03: -0.00304
stall T_S/T_D at bias 0.1: 0.7486
stall T_S/T_D from the law: 0.7500
DEVICE INPUTS (rough typical values)
barriers 3.0 nm, well 6.0 nm, side 10.0 nm
mass: well 0.042, barrier 0.075 electron masses
barrier height 0.5 eV, gap 0.75 eV
temperature 300 K, kT 0.02585 eV, bias 0.1 V
source Fermi level above subband floor 0.1 eV
resonance above source Fermi level 0.05 eV
DEVICE RESULTS
gate shift of well floor 0.1115 eV
resonance width 0.00230 eV, peak transmission 0.855
source occupation at resonance 0.1263
drain occupation at resonance 0.00301
current 29.294 nA, electrical power 2.929 nW
one-energy law: source -1.465 nW
one-energy law: drain 4.394 nW
full spectrum: source -1.458 nW, drain 4.387 nW
heat per electron: from source 0.0498 eV
heat per electron: to drain 0.1498 eV
electronic stall temperature 100.0 K
NEGLECTED EFFECTS
lattice: kappa 5.0 W/(m K), conductance 41.67 nW/K
difference cancelling the cooling 0.0350 K
least sink/lattice conductance ratio 2.009
source change: ratio 10 -0.00233 K, 1 0.01177 K
non-parabolic mass factor 1.357
 then current 22.951 nA, source -1.159 nW
next transverse mode higher by 0.269 eV
dielectric constants: static 13.9, fast 11.6
charging energy 0.0365 eV
lattice relaxation energy 0.00362 eV
contact 1e-08 ohm cm2: Joule heat 0.00858 nW
Peltier heat in doped contact 0.0116 eV per electron
scattering time 0.2 ps: length 289 nm
at 358 K: current 37.474 nA, source -1.900 nW
mean field 0.0833 MV/cm
drain kinetic energy / gap 0.333
```
